**Symmetric random-bond Ising dipole chain: numerical tests and example**

For independent bonds $\pm J$ of equal probability, the averaged reduced linear response is 1, which is Curie's law, and the spin-glass susceptibility $\chi_{SG}=N^{-1}\sum_{ij}[\langle s_is_j\rangle^2]$ tends to $\cosh(2J/kT)$ for a long chain. Here $s_i=\pm1$ are the dipole directions, $N$ is their number, angle brackets are thermal averages and square brackets are bond averages. The program asserts the linear result, the finite-chain formula, the sample variance and the cubic response by enumerating all states and bond signs of a short chain. Transfer matrices on a 401-dipole random chain test the long-chain limit, and a small graph with loops tests Curie's law beyond the chain. Further assertions cover unequal bond probabilities, random fields, tunnelling and interchain bonds. For $J=5$ meV, the output shows the dielectric susceptibility rising from 17.0 to 51.1 between 120 and 40 K, while $\chi_{SG}$ rises from 1.51 to 9.12. It also shows that, at 60 K, random fields lower both the linear response and the connected spin-glass susceptibility, in which $\langle s_is_j\rangle$ is replaced by $\langle s_is_j\rangle-\langle s_i\rangle\langle s_j\rangle$. The values of $\chi_{SG}$ printed for random fields are of this connected kind. Without random fields the two definitions agree. For tunnelling, the printed change in $\chi_{SG}$ refers to the same sum with the reduced static response in place of $\langle s_is_j\rangle$. The output further shows that interchain bonds raise $\chi_{SG}$ at 60 K, and that an uncancelled Lorentz field would invalidate the symmetric model.

## Verification by program

```python
"""Ising dipole chain with independent, equally likely bonds +J and -J.
Results under test (K = J/kT, t = tanh K, [..] = average over bonds):
  averaged reduced linear response (1/N) sum_ij [<s_i s_j>] = 1  (Curie law)
  spin-glass susceptibility (1/N) sum_ij [<s_i s_j>^2] -> cosh(2K), N -> infinity
K and x_i are energies divided by kT. Fields act as exp(sum x_i s_i).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(12)


def all_signs(n):
    return np.array(list(itertools.product([1.0, -1.0], repeat=n)))


def gibbs(states, pairs, couplings, fields):
    """Boltzmann probabilities of all listed states."""
    exponent = states @ fields
    for (i, j), k in zip(pairs, couplings):
        exponent = exponent + k * states[:, i] * states[:, j]
    w = np.exp(exponent - exponent.max())
    return w / w.sum()


def correlations(states, prob):
    return states.T @ (prob[:, None] * states)


def sg_open(K, N):
    """Derived spin-glass susceptibility of an open chain of N dipoles."""
    return (np.cosh(2*K)
            - np.sinh(2*K)**2 * (1 - np.tanh(K)**(2*N)) / (2*N))


# ---- full enumeration of states and bonds on an open chain
N, K = 7, 0.8
states, bonds = all_signs(N), all_signs(N - 1)
pairs = [(i, i + 1) for i in range(N - 1)]
zero = np.zeros(N)
corr = np.array([correlations(states, gibbs(states, pairs, K*b, zero))
                 for b in bonds])
assert np.allclose(corr.mean(axis=0), np.eye(N), atol=1e-12)
assert np.allclose((corr**2).sum(axis=(1, 2)) / N, sg_open(K, N), rtol=1e-11)
sample_response = corr.sum(axis=(1, 2)) / N
assert np.isclose(sample_response.var(), 2*(sg_open(K, N) - 1)/N, rtol=1e-11)

# ---- unequal bond probabilities: mean bond sign b
mean_sign = 0.3
weight = np.prod((1 + mean_sign*bonds) / 2, axis=1)
distance = np.abs(np.subtract.outer(np.arange(N), np.arange(N)))
biased = np.tensordot(weight, corr, axes=1)
assert np.allclose(biased, (mean_sign*np.tanh(K))**distance, atol=1e-12)


def biased_response(K, b):
    return (1 + b*np.tanh(K)) / (1 - b*np.tanh(K))


explicit = 1 + 2*sum((mean_sign*np.tanh(K))**r for r in range(1, 80))
assert np.isclose(explicit, biased_response(K, mean_sign), rtol=1e-12)


# ---- cubic response from magnetization in a finite field
def mean_magnetization(x):
    return np.mean([gibbs(states, pairs, K*b, np.full(N, x)) @ states.mean(axis=1)
                    for b in bonds])


def cubic_estimate(x):
    return (mean_magnetization(x)/x - 1) / x**2


cubic = (4*cubic_estimate(0.01) - cubic_estimate(0.02)) / 3
assert np.isclose(cubic, -(sg_open(K, N) - 2/3), rtol=1e-4)

# ---- Curie law on a graph with loops
loop_pairs = [(0, 1), (1, 2), (2, 3), (3, 4), (4, 0), (0, 2)]
s5 = all_signs(5)
loop_mean = np.mean([correlations(s5, gibbs(s5, loop_pairs, 0.9*b, np.zeros(5)))
                     for b in all_signs(6)], axis=0)
assert np.allclose(loop_mean, np.eye(5), atol=1e-12)


# ---- infinite-chain limit by transfer matrices on a long random chain
def squared_sum_right(K, signs):
    """Sum of squared correlations of the middle site with sites to its right."""
    spin = np.array([1.0, -1.0])
    mats = [np.exp(K*s*np.outer(spin, spin)) for s in signs]
    n, mid = len(signs) + 1, len(signs)//2
    right = [np.ones(2)]*n
    for i in range(n - 2, -1, -1):
        v = mats[i] @ right[i + 1]
        right[i] = v / v.sum()
    left = np.ones(2)
    for i in range(mid):
        left = left @ mats[i]
        left = left / left.sum()
    marked, plain, total = left*spin, left.copy(), 0.0
    for j in range(mid + 1, n):
        marked, plain = marked @ mats[j - 1], plain @ mats[j - 1]
        norm = plain.sum()
        marked, plain = marked/norm, plain/norm
        total += (((marked*spin) @ right[j]) / (plain @ right[j]))**2
    return total


long_signs = rng.choice([-1.0, 1.0], size=400)
for k_test in (0.4, 0.97, 1.45):
    numeric = (1 + squared_sum_right(k_test, long_signs)
               + squared_sum_right(k_test, long_signs[::-1]))
    assert np.isclose(numeric, np.cosh(2*k_test), rtol=1e-9)


# ---- random fields: exact recursion along the two arms of a site
def arm(K, signs, fields):
    """Effective field of an arm and its sum of squared response factors."""
    u = np.zeros(fields.shape[1])
    S = np.zeros(fields.shape[1])
    for sign, f in zip(signs, fields):
        th, t = np.tanh(f + u), np.tanh(K)*sign
        u = np.arctanh(t*th)
        g = t*(1 - th**2) / (1 - (t*th)**2)
        S = g**2 * (1 + S)
    return u, S


def site_values(f, left, right):
    m = np.tanh(f + left[0] + right[0])
    return m, (1 - m**2)**2 * (1 + left[1] + right[1])


s9 = all_signs(9)
f9, b9 = rng.normal(0, 0.6, 9), rng.choice([-1.0, 1.0], 8)
p9 = gibbs(s9, [(i, i + 1) for i in range(8)], K*b9, f9)
m9 = p9 @ s9
connected = correlations(s9, p9) - np.outer(m9, m9)
m_mid, sg_mid = site_values(f9[4], arm(K, b9[:4], f9[:4, None]),
                            arm(K, b9[:3:-1], f9[:4:-1, None]))
assert np.isclose(m_mid[0], m9[4], atol=1e-11)
assert np.isclose(sg_mid[0], (connected[4]**2).sum(), rtol=1e-10)

s4, pairs4 = all_signs(4), [(0, 1), (1, 2), (2, 3)]
lhs, rhs = [], []
for b in all_signs(3):
    for f in all_signs(4):
        pr = gibbs(s4, pairs4, K*b, 0.5*f)
        m = pr @ s4
        lhs.append((correlations(s4, pr) - np.outer(m, m)).sum()/4)
        rhs.append(np.mean(1 - m**2))
assert np.isclose(np.mean(lhs), np.mean(rhs), rtol=1e-12)


def random_field_chain(K, rms, samples=60000, length=60):
    """q = [<s>^2] and connected spin-glass susceptibility, Gaussian fields."""
    arms = [arm(K, rng.choice([-1.0, 1.0], length),
                rng.normal(0, rms, (length, samples))) for _ in range(2)]
    m, sg = site_values(rng.normal(0, rms, samples), *arms)
    return np.mean(m**2), np.mean(sg)


q_weak, _ = random_field_chain(0.9, 0.02)
# tolerance covers the sampling error of about 0.6 percent
assert np.isclose(q_weak, 0.02**2*np.cosh(1.8), rtol=0.03)


# ---- tunnelling: static response matrix of a quantum chain
def quantum_response(couplings, gamma):
    """Reduced static response matrix; gamma = tunnelling energy / kT."""
    n = len(couplings) + 1
    sz = all_signs(n)
    H = np.diag(-sum(k*sz[:, i]*sz[:, i + 1] for i, k in enumerate(couplings)))
    index = np.arange(2**n)
    for i in range(n):
        H[index, index ^ (1 << i)] -= gamma
    E, V = np.linalg.eigh(H)
    E = E - E.min()
    d = E[:, None] - E[None, :]
    near = np.abs(d) < 1e-10
    safe = np.where(near, 1.0, d)
    kernel = np.exp(-E)[None, :]*np.where(near, 1.0, -np.expm1(-safe)/safe)
    A = np.array([V.T @ (sz[:, i][:, None]*V) for i in range(n)])
    flat = A.reshape(n, -1)
    return (flat*kernel.ravel()) @ flat.T / np.exp(-E).sum()


assert np.allclose(quantum_response([0.0]*3, 0.7), np.eye(4)*np.tanh(0.7)/0.7)
classical = quantum_response([K]*6, 0.0)
assert np.isclose((classical**2).sum()/7, sg_open(K, 7), rtol=1e-9)
q_mats = np.array([quantum_response(K*b, 0.5) for b in all_signs(3)])
q_mean = q_mats.mean(axis=0)
assert np.allclose(q_mean, np.diag(np.diag(q_mean)), atol=1e-10)
assert np.allclose(q_mats**2, q_mats[0]**2, atol=1e-10)


# ---- interchain bonds on a loop-free lattice: 2 chain and 4 side neighbours
def tree_matrix(a, b):
    return np.array([[1 - a, -4*a], [-2*b, 1 - 3*b]])


def tree_sg(a, b):
    """a, b: squared tanh of the chain and side couplings over kT."""
    A, B = np.linalg.solve(tree_matrix(a, b), [a, b])
    return 1 + 2*A + 4*B


def walk(arrival, w, depth, weights):
    """Explicit sum over tree sites; direction d^1 is the reverse of d."""
    if depth == 0:
        return w
    return w + sum(walk(d, w*weights[d], depth - 1, weights)
                   for d in range(6) if arrival is None or d != arrival ^ 1)


explicit_tree = walk(None, 1.0, 7, [0.04, 0.04, 0.01, 0.01, 0.01, 0.01])
assert np.isclose(explicit_tree, tree_sg(0.04, 0.01), rtol=1e-6)
s6 = all_signs(6)
small_tree = correlations(s6, gibbs(
    s6, [(0, 1), (0, 2), (0, 3), (3, 4), (4, 5)],
    [0.8, -0.8, 0.3, 0.8, -0.3], np.zeros(6)))
assert np.isclose(small_tree[0, 5]**2,
                  (np.tanh(0.3)**2*np.tanh(0.8))**2, rtol=1e-10)

# ---- worked example: rough moment and volume of a deuterated dipole glass, J assumed
P_sat = 5.0            # uC/cm2
volume = 0.1           # nm3 per dipole
J = 5.0                # meV
kB = const.k / const.e * 1e3                     # meV/K
p = P_sat*1e-2 * volume*1e-27                    # C m
curie = p**2 / (volume*1e-27*const.epsilon_0*const.k)
print(f"Saturation polarization: {P_sat:.1f} uC/cm2")
print(f"Volume per dipole: {volume:.2f} nm3")
print(f"Dipole moment: {p:.2e} C m")
print(f"Bond energy J: {J:.1f} meV")
print(f"J/k: {J/kB:.2f} K")
print(f"Curie constant C: {curie:.0f} K")
chain_length = 100
for T in (120.0, 60.0, 40.0):
    k = J/(kB*T)
    sg = np.cosh(2*k)
    x_one = np.sqrt(0.01/(sg - 2/3))
    field = x_one*const.k*T/p * 1e-5             # kV/cm
    finite = sg_open(k, chain_length)
    scatter = np.sqrt(2*(finite - 1)/chain_length)
    print(f"T = {T:.0f} K: J/kT = {k:.4f}, tanh(J/kT) = {np.tanh(k):.4f}")
    print(f"  dielectric susceptibility C/T: {curie/T:.2f}")
    print(f"  spin-glass susceptibility cosh(2J/kT): {sg:.3f}")
    print(f"  same, open chain of {chain_length} dipoles: {finite:.3f}")
    print(f"  relative sample scatter of linear response: {100*scatter:.1f} %")
    print(f"  cubic coefficient (chi_SG - 2/3): {sg - 2/3:.3f}")
    print(f"  field for 1 % cubic reduction: {field:.0f} kV/cm")

T = 60.0
kT = kB*T
k = J/kT
sg = np.cosh(2*k)
print(f"Neglected effects at {T:.0f} K, kT = {kT:.3f} meV")
fraction = 0.55
ratio = biased_response(k, 2*fraction - 1)
print(f"Fraction of +J bonds {fraction:.2f}: linear response x {ratio:.3f}")
for rms in (0.5, 1.5):
    q, sg_rf = random_field_chain(k, rms/kT)
    print(f"Random field rms {rms:.1f} meV: q = {q:.3f}, weak-field estimate "
          f"{(rms/kT)**2*sg:.3f}")
    print(f"  linear response x {1 - q:.3f}, chi_SG = {sg_rf:.2f}")
base = quantum_response([k]*7, 0.0)
for gamma in (0.2, 2.0):
    R = quantum_response([k]*7, gamma/kT)
    lin = 100*(np.trace(R)/np.trace(base) - 1)
    sgc = 100*((R**2).sum()/(base**2).sum() - 1)
    print(f"Tunnelling {gamma:.1f} meV, 8 dipoles: linear {lin:.2f} %, "
          f"chi_SG {sgc:.2f} %")
J_side = 0.5
tree_value = tree_sg(np.tanh(k)**2, np.tanh(J_side/kT)**2)


def tree_det(temp):
    return np.linalg.det(tree_matrix(np.tanh(J/(kB*temp))**2,
                                     np.tanh(J_side/(kB*temp))**2))


T_div = brentq(tree_det, 10.0, 200.0)
print(f"Interchain bonds +-{J_side:.1f} meV, 4 neighbours: "
      f"chi_SG = {tree_value:.3f}")
print(f"  chi_SG diverges on the loop-free lattice at {T_div:.1f} K")
print(f"Lorentz-field Curie-Weiss shift C/3, if not cancelled: {curie/3:.0f} K")
print("finished without a failed check")
```

Running it gives:

```
Saturation polarization: 5.0 uC/cm2
Volume per dipole: 0.10 nm3
Dipole moment: 5.00e-30 C m
Bond energy J: 5.0 meV
J/k: 58.02 K
Curie constant C: 2045 K
T = 120 K: J/kT = 0.4835, tanh(J/kT) = 0.4491
  dielectric susceptibility C/T: 17.04
  spin-glass susceptibility cosh(2J/kT): 1.505
  same, open chain of 100 dipoles: 1.499
  relative sample scatter of linear response: 10.0 %
  cubic coefficient (chi_SG - 2/3): 0.839
  field for 1 % cubic reduction: 362 kV/cm
T = 60 K: J/kT = 0.9670, tanh(J/kT) = 0.7474
  dielectric susceptibility C/T: 34.08
  spin-glass susceptibility cosh(2J/kT): 3.531
  same, open chain of 100 dipoles: 3.474
  relative sample scatter of linear response: 22.2 %
  cubic coefficient (chi_SG - 2/3): 2.864
  field for 1 % cubic reduction: 98 kV/cm
T = 40 K: J/kT = 1.4506, tanh(J/kT) = 0.8958
  dielectric susceptibility C/T: 51.13
  spin-glass susceptibility cosh(2J/kT): 9.125
  same, open chain of 100 dipoles: 8.714
  relative sample scatter of linear response: 39.3 %
  cubic coefficient (chi_SG - 2/3): 8.458
  field for 1 % cubic reduction: 38 kV/cm
Neglected effects at 60 K, kT = 5.170 meV
Fraction of +J bonds 0.55: linear response x 1.162
Random field rms 0.5 meV: q = 0.030, weak-field estimate 0.033
  linear response x 0.970, chi_SG = 3.23
Random field rms 1.5 meV: q = 0.172, weak-field estimate 0.297
  linear response x 0.828, chi_SG = 2.14
Tunnelling 0.2 meV, 8 dipoles: linear -0.03 %, chi_SG -0.11 %
Tunnelling 2.0 meV, 8 dipoles: linear -2.87 %, chi_SG -10.55 %
Interchain bonds +-0.5 meV, 4 neighbours: chi_SG = 4.059
  chi_SG diverges on the loop-free lattice at 37.6 K
Lorentz-field Curie-Weiss shift C/3, if not cancelled: 682 K
finished without a failed check
```
